# Density matrix under bias: equilibrium contour plus bias-window integral

This page derives a split of the non-equilibrium density matrix into two integrals. The first can be moved off the real energy axis. The second is confined to the bias window, apart from thermal tails. Eight problems build the result, and the last two apply it to one defect level of a thin oxide between two metal electrodes, treated as a model system.

**Conventions and premises**

- The device has an orthonormal basis and a Hermitian one-electron Hamiltonian $H$. Electrons do not interact beyond what $H$ contains, and all results are per spin.
- The retarded Green's function is $G(E)=[E-H-\Sigma(E)]^{-1}$ with $\Sigma=\Sigma_L+\Sigma_R$. The broadening matrices are $\Gamma_\alpha=i(\Sigma_\alpha-\Sigma_\alpha^\dagger)$ for $\alpha=L,R$, and $\Gamma=\Gamma_L+\Gamma_R$.
- $G$ is finite on the real axis, so there are no bound states. $\Sigma(z)$ is analytic and bounded for $\operatorname{Im}z>0$ and continuous down to the axis.
- Each electrode is in its own equilibrium, $f_\alpha(E)=1/(e^{(E-\mu_\alpha)/kT}+1)$, with a common temperature $T$. The device is in a steady state.
- The density matrix is $D_{ij}=\langle c_j^\dagger c_i\rangle$, and the lesser function is $G^<_{ij}(t,t')=i\langle c_j^\dagger(t')c_i(t)\rangle$.

## Problem 1: the spectral identity

Show that on the real axis

$$i(G-G^\dagger)=G\,\Gamma\,G^\dagger. \tag{1}$$

**Solution.** For two invertible matrices, $G-G^\dagger=G\,[(G^\dagger)^{-1}-G^{-1}]\,G^\dagger$. Multiplying out the bracket confirms this. The inverses are known:

$$(G^\dagger)^{-1}-G^{-1}=(E-H-\Sigma^\dagger)-(E-H-\Sigma)=\Sigma-\Sigma^\dagger=-i\Gamma .$$

Hence $G-G^\dagger=-iG\Gamma G^\dagger$, and multiplication by $i$ gives (1).

The left side is linear in $G$, while the right side is a product of $G$ and $G^\dagger$. This difference decides later which integral can be moved into the complex plane.

## Problem 2: splitting the density matrix

The Keldysh equation for the steady state reads $G^<=G\Sigma^<G^\dagger$ with $\Sigma^<=i(\Gamma_Lf_L+\Gamma_Rf_R)$. Write $D$ as a part that contains $f_L$ alone plus a part that contains $f_R-f_L$.

**Solution.** At equal times $D=-iG^<(t,t)$. The Fourier integral over energy then gives

$$D=\frac1{2\pi}\int_{-\infty}^{\infty}G\,(\Gamma_Lf_L+\Gamma_Rf_R)\,G^\dagger\,dE. \tag{2}$$

Insert $\Gamma_L=\Gamma-\Gamma_R$:

$$\Gamma_Lf_L+\Gamma_Rf_R=\Gamma f_L+\Gamma_R(f_R-f_L).$$

The term with $\Gamma$ is rewritten with (1):

$$D=\underbrace{\frac{i}{2\pi}\int(G-G^\dagger)f_L\,dE}_{D_{\rm eq}}+\underbrace{\frac1{2\pi}\int G\,\Gamma_R\,G^\dagger(f_R-f_L)\,dE}_{D_{\rm win}}. \tag{3}$$

If $G$ is a symmetric matrix, then $G^\dagger=G^*$ and $i(G-G^*)=-2\operatorname{Im}G$. In that case

$$D_{\rm eq}=-\frac1\pi\operatorname{Im}\int G\,f_L\,dE .$$

For $f_R=f_L$ the second part of (3) vanishes. So $D_{\rm eq}$ is the density matrix that the same $H$ and $\Sigma$ would have if both electrodes were filled up to $\mu_L$. The window part corrects the filling of the states fed from the right.

Exchanging the labels $L$ and $R$ gives a second valid split, with $f_R$ in the first part and $G\Gamma_LG^\dagger(f_L-f_R)$ in the second. Both come from (2), so they have the same sum.

## Problem 3: where the integrands are analytic

(a) Show that $G(z)$ has no pole for $\operatorname{Im}z>0$. Use a self-energy of the form $\Sigma_\alpha(z)=V_\alpha^\dagger(z-H_\alpha)^{-1}V_\alpha$ with Hermitian $H_\alpha$, or the wide-band form $\Sigma_\alpha=-i\Gamma_\alpha/2$ with constant $\Gamma_\alpha\ge0$.

(b) Find the poles of the window integrand for a single wide-band level at $\varepsilon$.

**Solution.** (a) For $\operatorname{Im}z>0$ the first form gives

$$\frac{\Sigma_\alpha-\Sigma_\alpha^\dagger}{2i}=-\operatorname{Im}z\;V_\alpha^\dagger\,(z^*-H_\alpha)^{-1}(z-H_\alpha)^{-1}\,V_\alpha\le0,$$

and the wide-band form gives $-\Gamma_\alpha/2\le0$. A pole of $G$ would require a normalised vector $v$ with $[z-H-\Sigma(z)]v=0$. Multiply by $v^\dagger$ from the left and take the imaginary part:

$$\operatorname{Im}z-v^\dagger\,\frac{\Sigma-\Sigma^\dagger}{2i}\,v=0 .$$

The first term is positive and the second contribution is not negative, so the sum cannot vanish. Hence $G$ is analytic in the upper half plane.

(b) For one level, $G=1/(E-\varepsilon+i\gamma)$ with $\gamma=(\Gamma_L+\Gamma_R)/2$. The product in the window integrand is

$$G\,\Gamma_R\,G^\dagger=\frac{\Gamma_R}{(E-\varepsilon)^2+\gamma^2}.$$

Continued to complex $z$, it has a pole at $\varepsilon-i\gamma$ from $G$ and one at $\varepsilon+i\gamma$ from $G^\dagger$. The second lies in the upper half plane.

Suppose the path of the window integral is raised above $\varepsilon+i\gamma$, and this point is no pole of $f_L$ or $f_R$. The residue theorem then requires, besides the Fermi poles, the extra term

$$\frac{\Gamma_R}{2\gamma}\,\bigl[f_R(\varepsilon+i\gamma)-f_L(\varepsilon+i\gamma)\bigr].$$

A contour rule that counts the Fermi poles alone therefore applies to $\int Gf\,dE$ but not to the window integral. The window integral is left on the real axis.

## Problem 4: the contour formula

Let $C$ run from a real energy $E_b<\mu$ through the upper half plane to $+\infty$ at bounded height, avoiding the poles of $f$. Express $\int_{E_b}^\infty Gf\,dE$ by the integral along $C$.

**Solution.** The poles of $f$ follow from $e^{(z-\mu)/kT}=-1$:

$$z_n=\mu+i\omega_n,\qquad \omega_n=(2n+1)\pi kT .$$

Those with $n\ge0$ lie in the upper half plane. The residue is the inverse derivative of the denominator:

$$\operatorname{Res}_{z_n}f=\left[\frac{1}{kT}\,e^{(z_n-\mu)/kT}\right]^{-1}=-kT .$$

Now go along the real axis from $E_b$ to the far right and return along $C$ reversed. This loop is counter-clockwise. Its closing piece at the far right vanishes because $|f|\le1/(e^{X/kT}-1)$ at $\operatorname{Re}z-\mu=X>0$, while $G$ stays bounded and the piece has bounded length. By Problem 3, $G$ contributes no poles. The residue theorem gives

$$\int_{E_b}^\infty Gf\,dE-\int_CGf\,dz=2\pi i\sum_n(-kT)\,G(z_n),$$

that is

$$\int_{E_b}^{\infty}Gf\,dE=\int_CGf\,dz-2\pi i\,kT\sum_nG(z_n). \tag{4}$$

The sum runs over the poles between the real axis and $C$, and $C$ is traversed from left to right. The integrand $Gf$ is thus analytic in the upper half plane except at the Fermi poles, and these are accounted for one by one.

## Problem 5: a convenient contour

Let $C$ rise vertically from $E_b$ to the height $Y=2\pi NkT$ with a whole number $N$, and then run parallel to the real axis. Let $E_b\to-\infty$ and find $D_{\rm eq}$.

**Solution.** The height $Y$ lies midway between the poles $z_{N-1}$ and $z_N$, so the $N$ poles $n=0,\dots,N-1$ are enclosed. On the horizontal line $e^{iY/kT}=e^{2\pi iN}=1$, and therefore

$$f(E+iY)=f(E).$$

The Fermi function on the raised line is the same real function as on the axis.

The vertical piece has the fixed length $Y$. As $E_b\to-\infty$, $f$ tends to 1 on it, and $G(z)$ falls off as $1/|z|$ because $H$ and $\Sigma$ are bounded. Its contribution vanishes.

Let $K$ be the left side of (4). Since $f$ is real on the axis, $D_{\rm eq}$ is the limit of $(i/2\pi)(K-K^\dagger)$. The pole term of $K$ is $-2\pi ikT\sum G(z_n)$, and its adjoint is $+2\pi ikT\sum G(z_n)^\dagger$. Their difference times $i/2\pi$ is $kT\sum[G(z_n)+G(z_n)^\dagger]$. With $f=f_L$ and $\mu=\mu_L$,

$$D_{\rm eq}=\frac{i}{2\pi}\int_{-\infty}^{\infty}\bigl[G(E+iY)-G(E+iY)^\dagger\bigr]f_L(E)\,dE+kT\sum_{n=0}^{N-1}\bigl[G(z_n)+G(z_n)^\dagger\bigr]. \tag{5}$$

The remaining integral converges at its lower end. The argument of Problem 1, repeated at $E+iY$, turns the bracket into a product of $G$, a bounded matrix and $G^\dagger$, which falls off as $1/E^2$.

Formula (5) holds for each $N$. The case $N=0$ is the integral along the real axis, so a change of $N$ tests an implementation: the two terms change, their sum does not.

## Problem 6: one level in closed form

Evaluate (5) for the single wide-band level of Problem 3, first for finite $N$ and then for $N\to\infty$. Call the result $n(\mu)$, where $\mu$ is the chemical potential in the Fermi function.

**Solution.** On the raised line

$$G(E+iY)=\frac{1}{E-\varepsilon+iw_N},\qquad w_N=\gamma+2\pi NkT .$$

The level looks like a Lorentzian of half-width $w_N$ instead of $\gamma$. At the poles $G(z_n)=1/[\mu-\varepsilon+i(\omega_n+\gamma)]$. Formula (5) becomes

$$n(\mu)=\underbrace{\int\frac{w_N/\pi}{(E-\varepsilon)^2+w_N^2}\,f(E)\,dE}_{\text{line}}+\underbrace{2kT\sum_{n=0}^{N-1}\frac{\mu-\varepsilon}{(\mu-\varepsilon)^2+(\omega_n+\gamma)^2}}_{\text{poles}}. \tag{6}$$

Integration by parts brings the line term into a form with a smooth, rapidly decaying weight. With $u=(E-\mu)/kT$,

$$\text{line}=\int_{-\infty}^{\infty}\left[\frac12+\frac1\pi\arctan\frac{\mu+u\,kT-\varepsilon}{w_N}\right]\frac{du}{4\cosh^2(u/2)} . \tag{7}$$

The slope of $G$ on the raised line obeys $|dG/dz|=1/|z-\varepsilon+i\gamma|^2\le1/w_N^2$, compared with the peak value $1/\gamma^2$ on the real axis. The Green's function has thus become smoother by the factor $(w_N/\gamma)^2$. The thermal step of $f$ keeps its width.

For $N\to\infty$ substitute $E=\varepsilon+w_Ns$ in the line term of (6). The Fermi function tends to 1 for $s<0$ and to 0 for $s>0$, and it stays bounded by 1. The line term therefore tends to one half, and the sum over all poles remains:

$$n(\mu)=\frac12-2kT\sum_{n=0}^{\infty}\frac{\varepsilon-\mu}{(\varepsilon-\mu)^2+(\omega_n+\gamma)^2}.$$

The digamma function has $\operatorname{Im}\psi(a+ib)=\sum_{n\ge0}b/[(n+a)^2+b^2]$ for real $b$ and $a>0$. Dividing numerator and denominator by $(2\pi kT)^2$ matches the two sums:

$$n(\mu)=\frac12-\frac1\pi\operatorname{Im}\psi\!\left(\frac12+\frac{\gamma+i(\varepsilon-\mu)}{2\pi kT}\right). \tag{8}$$

Two limits fix the signs. For $\mu=\varepsilon$ the argument is real and $n=1/2$. For $T\to0$ the weight in (7) collapses onto $E=\mu$, and with $N=0$

$$n(\mu)\to\frac12+\frac1\pi\arctan\frac{\mu-\varepsilon}{\gamma}. \tag{9}$$

## Problem 7: the equilibrium part under bias

The model level lies at $\varepsilon=$ 0.5 eV and has $\Gamma_L=$ 0.1 eV and $\Gamma_R=$ 0.1 eV. The voltage of the left electrode relative to the right one is 1 V, and the temperature is set to 300 K. Energies are measured from the midpoint of the two chemical potentials, and the level is held fixed under bias. Compute $D_{\rm eq}$ for several $N$.

**Solution.** A positive voltage on the left electrode lowers the energy of its electrons. With $e>0$ the elementary charge,

$$\mu_L=-\frac{eV}{2},\qquad \mu_R=+\frac{eV}{2}.$$

This gives $\mu_L=$ −0.500 eV and $\mu_R=$ 0.500 eV. The right chemical potential coincides with the level. Further, $\gamma=$ 0.100 eV and $kT=$ 25.9 meV. The line term follows from (7) and the pole term from (6), both with $\mu=\mu_L$:

| $N$ | line | poles | sum |
|---|---|---|---|
| 0 | 0.03179 | 0 | 0.03179 |
| 2 | 0.12810 | -0.09630 | 0.03179 |
| 8 | 0.30262 | -0.27083 | 0.03179 |

The closed form (8) gives $n(\mu_L)=$ 0.03179, in agreement with all three rows. The pole terms are negative because $\mu_L$ lies below the level. They remove the excess that the broadened Lorentzian on the raised line would count as occupied. A wrong sign or factor in the residue would make the sum depend on $N$.

For $N=8$ the line lies 1.30 eV above the axis, and the bound on the slope of $G$ is smaller than the peak slope on the axis by a factor of 196.

## Problem 8: the window part and the total

Compute $D_{\rm win}$ and the occupation $D$ of the level. Check the result with the roles of the electrodes exchanged and by direct integration of (2).

**Solution.** The window part of (3) is an integral on the real axis:

$$D_{\rm win}=\frac1{2\pi}\int\frac{\Gamma_R}{(E-\varepsilon)^2+\gamma^2}\,(f_R-f_L)\,dE .$$

Its numerical value is 0.23410. It is positive because $\mu_R>\mu_L$: the right electrode fills states that the first part left empty.

For one wide-band level the integrand is proportional to the full spectral function, so the integral can also be expressed by (8):

$$D_{\rm win}=\frac{\Gamma_R}{\Gamma_L+\Gamma_R}\,\bigl[n(\mu_R)-n(\mu_L)\bigr]. \tag{10}$$

With $n(\mu_R)=$ 0.50000 this gives 0.23410, the same value. The step takes the ratio $\Gamma_R/\Gamma$ out of the integral, since it is a number independent of energy for the single wide-band level. This is not a premise of (3).

The total occupation per spin is

$$D=D_{\rm eq}+D_{\rm win},\qquad D=\frac{\Gamma_L\,n(\mu_L)+\Gamma_R\,n(\mu_R)}{\Gamma_L+\Gamma_R},$$

where the second form follows from (10). The result is **$D=$ 0.26590**.

Three checks support it:

1. **Exchanged roles.** Starting from $f_R$, the first part is $n(\mu_R)=$ 0.50000 and the window part is -0.23410, now negative. The sum is 0.26590.
2. **Direct integration.** Equation (2) with the substitution $E=\varepsilon+\gamma\tan\theta$ becomes an integral over the finite range $-\pi/2<\theta<\pi/2$ and gives 0.26590.
3. **Zero temperature.** Using (9) for both electrodes gives 0.26586.

The equilibrium part supplies 12.0 % of the occupation and the window part 88.0 %. In this model the level is thus filled mainly from the right electrode, whose chemical potential is aligned with it. With two degenerate spin directions and no interaction between them, the level holds 0.532 electrons on average.